# The Sharp Parabolic Front of Concentration-Dependent Dopant Diffusion: a program that tests the result

```python
"""
Result under test: for C_t = K (C C_x)_x on x >= 0, no flux at x = 0,
and a fixed dose Q released at the surface at t = 0,
    C = 3 Q / (2 X) * (1 - x^2 / X^2) for x < X, and C = 0 for x > X,
    X = (9 K Q t)^(1/3).
C: dopant concentration, x: depth, t: time, X: front depth,
K: diffusivity per concentration, Q: dopant dose per area.
General tests use K = Q = 1. The arsenic-in-silicon example uses nm, s and
concentrations in units of 1e20 cm^-3; its material inputs are rough values.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def front_depth(K, Q, t):
    return (9 * K * Q * t) ** (1 / 3)


def parabola(x, K, Q, t):
    X = front_depth(K, Q, t)
    return 1.5 * Q / X * np.maximum(1 - (x / X) ** 2, 0)


def diffuse(start, dx, potential, times):
    """Finite volumes; flux = -d(potential)/dx, closed at both ends."""
    def rate(t, c):
        flux = np.zeros(c.size + 1)
        flux[1:-1] = -np.diff(potential(c)) / dx
        return -np.diff(flux) / dx
    run = solve_ivp(rate, (0, times[-1]), start, method="LSODA",
                    t_eval=times, lband=1, uband=1, rtol=1e-6, atol=1e-9)
    assert run.success
    return run.y.T


def depth_at(x, c, level):
    """Deepest crossing of a concentration level, by linear interpolation."""
    i = np.flatnonzero(c > level)[-1]
    return x[i] + (x[i + 1] - x[i]) * (c[i] - level) / (c[i] - c[i + 1])


def rms_depth(x, c):
    return np.sqrt(np.sum(c * x**2) / np.sum(c))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Symbolic substitution: differential equation, dose, and front velocity.
xs, ts, Ks, Qs = sp.symbols("x t K Q", positive=True)
Xs = (9 * Ks * Qs * ts) ** sp.Rational(1, 3)
Cs = 3 * Qs / (2 * Xs) * (1 - xs**2 / Xs**2)
assert sp.simplify(sp.diff(Cs, ts)
                   - Ks * sp.diff(Cs * sp.diff(Cs, xs), xs)) == 0
assert sp.simplify(sp.integrate(Cs, (xs, 0, Xs)) - Qs) == 0
assert sp.simplify(sp.diff(Xs, ts)
                   + Ks * sp.diff(Cs, xs).subs(xs, Xs)) == 0


def weak_defect(cut):
    """Integral of C phi_t + C^2 phi_xx / 2, relative to its first part.
    The profile is set to zero beyond cut times the front depth."""
    left, right, t1, t2 = 1.5, 2.8, 0.7, 1.8
    shape = Polynomial.fromroots([left] * 3 + [right] * 3)
    pulse = Polynomial.fromroots([t1] * 2 + [t2] * 2)
    nodes, weights = np.polynomial.legendre.leggauss(40)
    total = scale = 0.0
    for node, weight in zip(nodes, weights):
        t = (t1 + t2) / 2 + node * (t2 - t1) / 2
        end = cut * front_depth(1, 1, t)
        x = (left + end) / 2 + nodes * (end - left) / 2
        w = weight * weights * (t2 - t1) * (end - left) / 4
        c = parabola(x, 1, 1, t)
        first = c * shape(x) * pulse.deriv()(t)
        second = c**2 / 2 * shape.deriv(2)(x) * pulse(t)
        total += np.sum(w * (first + second))
        scale += np.sum(w * np.abs(first))
    return abs(total) / scale


weak_full, weak_cut = weak_defect(1.0), weak_defect(0.9)
assert weak_full < 1e-8
assert weak_cut > 1e-3

# Direct solution from a narrow box, and a control with constant diffusivity.
dx = 0.01
x = (np.arange(500) + 0.5) * dx
box = np.where(x < 0.1, 10.0, 0.0)


def linear_law(c):
    return np.maximum(c, 0) ** 2 / 2


early, late = diffuse(box, dx, linear_law, [1.0, 8.0])
fronts = [depth_at(x, c, 0.01 * c[0]) for c in (early, late)]
exponent = np.log(fronts[1] / fronts[0]) / np.log(8)
profile_error = np.max(np.abs(late - parabola(x, 1, 1, 8))) / late[0]
assert abs(exponent - 1 / 3) < 0.005
assert profile_error < 0.01
const_early, const_late = diffuse(box, dx, lambda c: c, [0.1, 0.8])
const_exponent = np.log(rms_depth(x, const_late)
                        / rms_depth(x, const_early)) / np.log(8)
assert abs(const_exponent - 0.5) < 0.01


def concentration_ahead(c):
    """Relative concentration at 1.05 sqrt(5) times the rms depth."""
    return abs(np.interp(1.05 * np.sqrt(5) * rms_depth(x, c), x, c)) / c[0]


ahead_linear = concentration_ahead(late)
ahead_const = concentration_ahead(const_late)
assert ahead_linear < 1e-6 and ahead_const > 0.01

# A parabolic start of unit width should obey X^3 = 1 + 9 t.
wide = diffuse(1.5 * np.maximum(1 - x**2, 0), dx, linear_law, [1.0])[0]
wide_front = np.sqrt(5) * rms_depth(x, wide)
assert abs(wide_front / 10 ** (1 / 3) - 1) < 0.005

# Example inputs.
unit = 1e20                       # cm^-3 per program concentration unit
temperature = const.zero_Celsius + 1000
dose_cm2, hour = 1e15, 3600.0
ni_cm3, D_minus_cm2, D_zero_cm2 = 1e19, 1e-15, 1.5e-15
active_limit_cm3, junction_cm3 = 2e20, 1e18
implant_depth, implant_spread = 30.0, 12.0
electron_mass_ratio = 1.08
ni = ni_cm3 / unit
D_minus, D_zero = D_minus_cm2 * 1e14, D_zero_cm2 * 1e14
K, Q = 2 * D_minus / ni, dose_cm2 / unit * 1e7
limit, junction = active_limit_cm3 / unit, junction_cm3 / unit
X = front_depth(K, Q, hour)
surface = 1.5 * Q / X
Nc = 2 * (2 * np.pi * electron_mass_ratio * const.m_e * const.k
          * temperature / const.h**2) ** 1.5 * 1e-6 / unit


def ideal_potential(c):
    return K * np.maximum(c, 0) ** 2 / 2


def carrier_potential(c):
    c = np.maximum(c, 0)
    n = c / 2 + np.sqrt(c**2 / 4 + ni**2)
    return 2 * D_zero * n + D_minus * n**2 / ni


def degenerate_potential(c):
    """Electron activity by a density series, for c much above ni."""
    c = np.maximum(c, 0)
    u = c / Nc
    activity = c * np.exp(u / np.sqrt(8) + (3 / 16 - np.sqrt(3) / 9) * u**2)
    return D_minus * activity * c / ni


# Carrier model: compare with the flux definition and neutrality root.
def neutral_n(c):
    return brentq(lambda n: n - ni**2 / n - c, 1e-5, 10, xtol=1e-14)


for c in (0.02, 0.2, 1.0):
    h = 1e-4 * c
    slope = (carrier_potential(c + h) - carrier_potential(c - h)) / (2 * h)
    dlog = np.log(neutral_n(c + h) / neutral_n(c - h)) / (2 * h)
    direct = (D_zero + D_minus * neutral_n(c) / ni) * (1 + c * dlog)
    assert abs(slope / direct - 1) < 1e-5


# Degenerate model: compare with the Fermi integral at given Fermi levels.
def fermi_density(eta):
    value = quad(lambda s: 2 * s**2 / (1 + np.exp(s**2 - eta)), 0, 8)[0]
    return Nc * 2 / np.sqrt(np.pi) * value


for eta in (-1.0, 0.0, 0.7):
    h = 0.01
    low, mid, high = [fermi_density(eta + s) for s in (-h, 0, h)]
    slope = (degenerate_potential(high)
             - degenerate_potential(low)) / (high - low)
    direct = (D_minus * Nc * np.exp(eta) / ni
              * (1 + mid * 2 * h / (high - low)))
    assert abs(slope / direct - 1) < 2e-3


# Simulations of neglected effects, all from the same buried implant.
def implant_run(potential, dx=1.0):
    depth = (np.arange(int(400 / dx)) + 0.5) * dx
    start = np.exp(-((depth - implant_depth) / implant_spread) ** 2 / 2)
    start *= Q / (np.sum(start) * dx)
    final = diffuse(start, dx, potential, [hour])[0]
    return depth_at(depth, final, junction), final[0], start.max()


def combined_potential(c):
    return carrier_potential(np.minimum(c, limit))


implant, implant_surface, implant_peak = implant_run(ideal_potential)
carriers, carriers_surface, _ = implant_run(carrier_potential)
capped, capped_surface, _ = implant_run(
    lambda c: ideal_potential(np.minimum(c, limit)))
degenerate, degenerate_surface, _ = implant_run(
    lambda c: degenerate_potential(np.minimum(c, limit)))
combined, combined_surface, _ = implant_run(combined_potential)
coarse = implant_run(combined_potential, dx=2.0)[0]
assert carriers > implant
assert capped < implant
assert degenerate > capped
assert abs(combined - coarse) < 1.0

# Rough estimates of damage, furnace error and dose loss.
trapped_cm2, trapped_depth_cm, transport = 1e14, 5e-6, 4e6
extra_time = trapped_cm2 * trapped_depth_cm / transport
damage_shift = 100 * ((1 + extra_time / hour) ** (1 / 3) - 1)
activation_eV, furnace_error = 3.3, 5.0
boltzmann_eV = const.k / const.e
thermal_shift = 100 * (np.exp(
    activation_eV / (3 * boltzmann_eV)
    * (1 / temperature - 1 / (temperature + furnace_error))) - 1)
loss_shift = 100 * (0.9 ** (1 / 3) - 1)

print("GENERAL TESTS (K = Q = 1)")
show("Weak-form defect, full parabola", weak_full, digits=2)
show("Weak-form defect, parabola cut at 0.9 X", weak_cut, digits=2)
show("Front exponent from direct solution", exponent)
show("Largest profile error / surface value", profile_error, digits=2)
show("Width exponent with constant D", const_exponent)
show("Relative C ahead of front, D = K C", ahead_linear, digits=2)
show("Relative C at same scaled depth, constant D", ahead_const, digits=2)
show("Front at t = 1 from parabola of width 1", wide_front)
print("ARSENIC IN SILICON: INPUTS (material values rough)")
show("Temperature", temperature, "K", 6)
show("Dose", dose_cm2, "cm^-2")
show("Anneal time", hour, "s")
show("Intrinsic carrier density", ni_cm3, "cm^-3")
show("D_minus", D_minus_cm2, "cm^2/s")
show("D_zero", D_zero_cm2, "cm^2/s")
show("K", 2 * D_minus_cm2 / ni_cm3, "cm^5/s")
print("IDEAL RESULT")
show("Front depth at 450 s", front_depth(K, Q, 450), "nm")
show("Front depth at 3600 s", X, "nm")
show("Front depth at 3600 s", X * 1e-3, "um")
show("Surface concentration at 3600 s", surface * unit, "cm^-3")
for depth in (50, 100, 150):
    show(f"C at {depth} nm", parabola(depth, K, Q, hour) * unit, "cm^-3")
show("Surface diffusivity", K * surface * 1e-14, "cm^2/s")
show("Front speed at 3600 s", X / (3 * hour), "nm/s")
show("Ideal depth where C = 1e18 cm^-3",
     X * np.sqrt(1 - junction / surface), "nm")
print("NEGLECTED EFFECTS: depth where C = 1e18 cm^-3; surface C")
show("Implant mean depth", implant_depth, "nm")
show("Implant spread", implant_spread, "nm")
show("Implant peak", implant_peak * unit, "cm^-3", 3)
show("Active arsenic limit", active_limit_cm3, "cm^-3")
show("Ideal time for surface C to fall to limit",
     (1.5 * Q / limit) ** 3 / (9 * K * Q), "s")
show("Conduction-band effective density", Nc * unit, "cm^-3", 3)
for name, depth, top in (
        ("Implant only", implant, implant_surface),
        ("Implant + D_zero + thermal carriers", carriers, carriers_surface),
        ("Implant + active limit", capped, capped_surface),
        ("Implant + limit + degeneracy", degenerate, degenerate_surface),
        ("Implant + carriers + D_zero + limit", combined, combined_surface)):
    print(f"{name}: {depth:.1f} nm; {top * unit:.3g} cm^-3")
show("Combined depth change on doubled grid step", coarse - combined, "nm", 2)
print(f"Trapped interstitials: {trapped_cm2:.2g} cm^-2 at "
      f"{trapped_depth_cm * 1e7:.0f} nm")
show("Interstitial transport capacity", transport, "cm^-1 s^-1")
show("Equivalent extra anneal time", extra_time, "s", 3)
show("Front shift from excess interstitials", damage_shift, "%", 2)
show("Activation energy of K", activation_eV, "eV")
show("Front shift for furnace 5 K too hot", thermal_shift, "%", 2)
show("Front shift for 10 % less dose", loss_shift, "%", 2)
print("success")
```

Output:

```
GENERAL TESTS (K = Q = 1)
Weak-form defect, full parabola: 2.8e-13
Weak-form defect, parabola cut at 0.9 X: 0.11
Front exponent from direct solution: 0.3333
Largest profile error / surface value: 0.00016
Width exponent with constant D: 0.4965
Relative C ahead of front, D = K C: 7.5e-248
Relative C at same scaled depth, constant D: 0.064
Front at t = 1 from parabola of width 1: 2.154
ARSENIC IN SILICON: INPUTS (material values rough)
Temperature: 1273.15 K
Dose: 1e+15 cm^-2
Anneal time: 3600 s
Intrinsic carrier density: 1e+19 cm^-3
D_minus: 1e-15 cm^2/s
D_zero: 1.5e-15 cm^2/s
K: 2e-34 cm^5/s
IDEAL RESULT
Front depth at 450 s: 93.22 nm
Front depth at 3600 s: 186.4 nm
Front depth at 3600 s: 0.1864 um
Surface concentration at 3600 s: 8.046e+19 cm^-3
C at 50 nm: 7.467e+19 cm^-3
C at 100 nm: 5.731e+19 cm^-3
C at 150 nm: 2.837e+19 cm^-3
Surface diffusivity: 1.609e-14 cm^2/s
Front speed at 3600 s: 0.01726 nm/s
Ideal depth where C = 1e18 cm^-3: 185.3 nm
NEGLECTED EFFECTS: depth where C = 1e18 cm^-3; surface C
Implant mean depth: 30 nm
Implant spread: 12 nm
Implant peak: 3.34e+20 cm^-3
Active arsenic limit: 2e+20 cm^-3
Ideal time for surface C to fall to limit: 234.4 s
Conduction-band effective density: 2.46e+20 cm^-3
Implant only: 188.9 nm; 7.89e+19 cm^-3
Implant + D_zero + thermal carriers: 230.0 nm; 7.34e+19 cm^-3
Implant + active limit: 188.7 nm; 7.9e+19 cm^-3
Implant + limit + degeneracy: 194.5 nm; 7.53e+19 cm^-3
Implant + carriers + D_zero + limit: 229.7 nm; 7.35e+19 cm^-3
Combined depth change on doubled grid step: 0.054 nm
Trapped interstitials: 1e+14 cm^-2 at 50 nm
Interstitial transport capacity: 4e+06 cm^-1 s^-1
Equivalent extra anneal time: 125 s
Front shift from excess interstitials: 1.1 %
Activation energy of K: 3.3 eV
Front shift for furnace 5 K too hot: 4 %
Front shift for 10 % less dose: -3.5 %
success
```
